# Threshold sensitivity to film thickness in a double-gate junctionless transistor: verification in Python

```python
# Threshold sensitivity to film thickness of a long double-gate junctionless
# n-channel silicon transistor. Result under test, at fixed sheet density ns:
#   dVth/dt = -[ e N tox/(2 eps_ox) + e (N t - ns)/(4 eps_si) ]
# t: film thickness, tox: oxide thickness on each side, N: donor density,
# ns: mobile electrons per gate area (whole film), Vth relative to flat band.
# Internal units: nm, V, eV; densities in nm^-3 and nm^-2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.linalg import eigh_tridiagonal

K0 = sc.e / sc.epsilon_0 * 1e9          # e/eps0 in V nm
EPS_SI, EPS_OX = 11.7, 3.9              # relative permittivities
T_FILM, T_OX, DOPING = 10.0, 1.0, 1e19 * 1e-21
TEMP = 300.0
CM2 = 1e-14                             # cm^-2 to nm^-2
NS_MAIN = 1e11 * CM2


def thermal_voltage(temp):
    return sc.k * temp / sc.e


def film(phi_mid, t, doping=DOPING, temp=TEMP):
    """Integrate Poisson-Boltzmann from mid-film; return Vg-Vfb, ns, phi_s."""
    v = thermal_voltage(temp)

    def rhs(x, y):
        electrons = doping * np.exp(y[0] / v)
        return [y[1], -K0 / EPS_SI * (doping - electrons), electrons]

    sol = solve_ivp(rhs, (0, t / 2), [phi_mid, 0.0, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-14)
    phi_s, slope_s, half_ns = sol.y[:, -1]
    gate = phi_s + EPS_SI / EPS_OX * T_OX * slope_s
    return gate, 2 * half_ns, phi_s


def threshold(ns, t, doping=DOPING, temp=TEMP):
    """Gate voltage and surface potential at which the film holds ns."""
    mid = brentq(lambda p: np.log(film(p, t, doping, temp)[1] / ns),
                 -1.0, -1e-4, xtol=1e-13)
    gate, _, phi_s = film(mid, t, doping, temp)
    return gate, phi_s, mid


def numeric_slope(ns, t, temp=TEMP, step=0.05):
    up = threshold(ns, t + step, temp=temp)[0]
    down = threshold(ns, t - step, temp=temp)[0]
    return 1e3 * (up - down) / (2 * step)


def formula_slope(ns, t):
    oxide = K0 * DOPING * T_OX / (2 * EPS_OX)
    silicon = K0 * (DOPING * t - ns) / (4 * EPS_SI)
    return -1e3 * (oxide + silicon)


def depletion_voltage(t):
    return -K0 * DOPING * (t**2 / (8 * EPS_SI) + t * T_OX / (2 * EPS_OX))


v_th = thermal_voltage(TEMP)
v_dep = depletion_voltage(T_FILM)
debye = np.sqrt(EPS_SI * v_th / (K0 * DOPING))

# Slope law against the integrated equation. The tolerance in mV/nm covers
# the edge electron density, which the formula leaves out.
slopes = {}
for ns_cm in (1e10, 1e11, 1e12):
    slopes[ns_cm] = numeric_slope(ns_cm * CM2, T_FILM)
    assert abs(slopes[ns_cm] - formula_slope(ns_cm * CM2, T_FILM)) < 0.15
slope_14 = numeric_slope(NS_MAIN, 14.0)
assert abs(slope_14 - formula_slope(NS_MAIN, 14.0)) < 0.05
slope_hot = numeric_slope(NS_MAIN, T_FILM, temp=400.0)
assert abs(slope_hot - formula_slope(NS_MAIN, T_FILM)) < 0.15
slope_5 = numeric_slope(NS_MAIN, 5.0)

# Low-density threshold: Gaussian electron profile in the depleted film.
ns_low = 1e9 * CM2
gauss_vth = v_dep + v_th * np.log(ns_low / (np.sqrt(2*np.pi)*DOPING*debye))
assert abs(threshold(ns_low, T_FILM)[0] - gauss_vth) < 1e-4

# Doping sensitivity relative to flat band, in mV per one percent.
dope_num = 1e3 * (threshold(NS_MAIN, T_FILM, DOPING * 1.005)[0]
                  - threshold(NS_MAIN, T_FILM, DOPING * 0.995)[0])
dope_formula = 10 * (v_dep - v_th / 2)
assert abs(dope_num - dope_formula) < 0.1

# Electrons still present at the full-depletion voltage.
mid_dep = brentq(lambda p: film(p, T_FILM)[0] - v_dep, -1.0, -1e-4)
ns_dep = film(mid_dep, T_FILM)[1] / CM2

# Subbands of the depleted film with hard walls at the oxide.
KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18    # eV nm^2
M_L, M_T = 0.916, 0.19                         # silicon masses over m_e


def levels(t, mass, points, count=30):
    h = t / (points + 1)
    x = -t / 2 + h * np.arange(1, points + 1)
    hop = KIN / mass / h**2
    diagonal = 2 * hop + K0 * DOPING / EPS_SI * x**2 / 2
    return eigh_tridiagonal(diagonal, -hop * np.ones(points - 1),
                            eigvals_only=True, select="i",
                            select_range=(0, count - 1))


def log_states(t, points):
    first = 2 * M_T * np.exp(-levels(t, M_L, points) / v_th).sum()
    second = 4 * np.sqrt(M_L * M_T) * np.exp(
        -levels(t, M_T, points) / v_th).sum()
    return np.log(first + second)


def quantum_slope(points, step=0.05):
    change = (log_states(T_FILM + step, points)
              - log_states(T_FILM - step, points))
    return -1e3 * v_th * change / (2 * step)


half_quantum = np.sqrt(2 * KIN / M_L * K0 * DOPING / EPS_SI) / 2
assert abs(levels(30.0, M_L, 800)[0] / half_quantum - 1) < 1e-3
q_coarse, q_fine = quantum_slope(400), quantum_slope(800)
lead = formula_slope(0.0, T_FILM)
assert abs(q_fine - q_coarse) < 0.02
assert abs(q_fine) < 0.1 * abs(lead)


# Decay length of source and drain disturbances, from Laplace's equation;
# screening by the remaining electrons, which shortens it, is left out.
def decay_length(t):
    k = brentq(lambda q: np.tan(q * t / 2) * np.tan(q * T_OX)
               - EPS_OX / EPS_SI, 1e-6, np.pi / t * (1 - 1e-9))
    return 1 / k


h = 0.01
n_si, n_ox = round(T_FILM / 2 / h), round(T_OX / h)
eps = np.r_[EPS_SI * np.ones(n_si), EPS_OX * np.ones(n_ox)]
face = 2 * eps[:-1] * eps[1:] / (eps[:-1] + eps[1:])
stiff = np.r_[0.0, face] + np.r_[face, 2 * eps[-1]]
k2 = eigh_tridiagonal(stiff / eps / h**2,
                      -face / np.sqrt(eps[:-1] * eps[1:]) / h**2,
                      eigvals_only=True, select="i", select_range=(0, 0))[0]
lam = decay_length(T_FILM)
assert abs(lam * np.sqrt(k2) - 1) < 1e-3

GATE_L = 100.0


def end_effect(t):                       # mid-channel mV per volt of lowest mode
    return 1e3 / np.cosh(GATE_L / (2 * decay_length(t)))


# Sizes of other neglected effects; rough material inputs.
GAP, NI, BARRIER, M_OX, LATTICE = 1.12, 1e10, 3.1, 0.5, 0.543
vth_main, phi_s, phi_mid = threshold(NS_MAIN, T_FILM)
m_dos = (36 * M_L * M_T**2) ** (1 / 3)
n_c = 2 * (m_dos * sc.m_e * sc.k * TEMP
           / (2 * np.pi * sc.hbar**2)) ** 1.5 * 1e-6
peak = DOPING * 1e21 * np.exp(phi_mid / v_th)
holes = NI**2 / (DOPING * 1e21) * np.exp(-phi_s / v_th)
tunnel = np.exp(-2 * T_OX * np.sqrt(M_OX * BARRIER / KIN))
dopants = DOPING * T_FILM * GATE_L**2
spread = abs(dope_num) * 100 / np.sqrt(dopants)


def show(label, value, unit, digits=".2f"):
    print(f"{label}: {value:{digits}} {unit}".rstrip())


show("Film thickness", T_FILM, "nm", ".1f")
show("Oxide thickness", T_OX, "nm", ".1f")
show("Doping", DOPING * 1e21, "cm^-3", ".1e")
show("Temperature", TEMP, "K", ".0f")
show("Relative permittivity, silicon", EPS_SI, "", ".1f")
show("Relative permittivity, oxide", EPS_OX, "", ".1f")
show("Thermal voltage", 1e3 * v_th, "mV")
show("Debye length", debye, "nm", ".3f")
show("Slope, oxide part", -1e3*K0*DOPING*T_OX/(2*EPS_OX), "mV/nm")
show("Slope, silicon part", -1e3*K0*DOPING*T_FILM/(4*EPS_SI), "mV/nm")
show("Slope, full depletion", lead, "mV/nm")
show("Slope curvature", -1e3*K0*DOPING/(4*EPS_SI), "mV/nm^2")
for thick in (9.0, 10.0, 11.0):
    show(f"Vdep-Vfb at {thick:.0f} nm", 1e3*depletion_voltage(thick), "mV")
show("ns left at Vdep", ns_dep, "cm^-2", ".2e")
show("Boltzmann Vth-Vfb at ns=1e11 cm^-2", 1e3 * vth_main, "mV")
for ns_cm, value in slopes.items():
    show(f"Integrated slope, ns={ns_cm:.0e} cm^-2", value, "mV/nm")
    show("  formula", formula_slope(ns_cm * CM2, T_FILM), "mV/nm")
show("Integrated slope at 400 K, ns=1e11", slope_hot, "mV/nm")
show("Classical integrated slope, 5 nm film, ns=1e11", slope_5, "mV/nm")
show("  formula, 5 nm film", formula_slope(NS_MAIN, 5.0), "mV/nm")
show("Heavy-mass oscillator ground level", 1e3*half_quantum, "meV")
show("Quantum extra slope", q_fine, "mV/nm", ".3f")
show("  shift on doubling mesh", q_fine - q_coarse, "mV/nm", ".1e")
show("Low-density slope with quantum term", lead + q_fine, "mV/nm")
show("Silicon lattice constant (rough)", LATTICE, "nm", ".3f")
show("Vth shift per added atomic layer", lead*LATTICE/4, "mV")
show("Vth shift per +1% doping, integrated", dope_num, "mV")
show("  formula", dope_formula, "mV")
show("Gate length and width for estimates", GATE_L, "nm", ".0f")
show("Mean dopant number under gate", dopants, "", ".0f")
show("Rough random-dopant spread", spread, "mV", ".1f")
show("Thickness error of equal effect", spread/abs(lead), "nm")
show("Decay length", lam, "nm")
show("End effect per volt of lowest mode", end_effect(T_FILM), "mV/V", ".3f")
show("  its thickness slope per volt",
     end_effect(T_FILM + 0.5) - end_effect(T_FILM - 0.5), "mV/nm/V", ".3f")
show("Oxide field, full depletion", 10*K0*DOPING*T_FILM/(2*EPS_OX), "MV/cm")
show("Silicon edge field, full depletion", 10*K0*DOPING*T_FILM/(2*EPS_SI), "MV/cm")
show("Band bending across half film", K0*DOPING*T_FILM**2/(8*EPS_SI),
     "V", ".3f")
show("Silicon gap (rough)", GAP, "eV")
show("Oxide barrier (rough)", BARRIER, "eV", ".1f")
show("Oxide tunnelling mass (rough)", M_OX, "m_e", ".1f")
show("Oxide tunnelling factor", tunnel, "", ".1e")
show("Peak electron density, ns=1e11", peak, "cm^-3", ".2e")
show("Conduction-band effective density", n_c, "cm^-3", ".2e")
show("Edge hole density, ns=1e11", holes, "cm^-3", ".1e")
print("PASS")
```

Running it gives:

```
Film thickness: 10.0 nm
Oxide thickness: 1.0 nm
Doping: 1.0e+19 cm^-3
Temperature: 300 K
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Thermal voltage: 25.85 mV
Debye length: 1.293 nm
Slope, oxide part: -23.20 mV/nm
Slope, silicon part: -38.66 mV/nm
Slope, full depletion: -61.86 mV/nm
Slope curvature: -3.87 mV/nm^2
Vdep-Vfb at 9 nm: -365.38 mV
Vdep-Vfb at 10 nm: -425.31 mV
Vdep-Vfb at 11 nm: -489.11 mV
ns left at Vdep: 7.55e+11 cm^-2
Boltzmann Vth-Vfb at ns=1e11 cm^-2: -510.18 mV
Integrated slope, ns=1e+10 cm^-2: -61.83 mV/nm
  formula: -61.83 mV/nm
Integrated slope, ns=1e+11 cm^-2: -61.48 mV/nm
  formula: -61.48 mV/nm
Integrated slope, ns=1e+12 cm^-2: -58.02 mV/nm
  formula: -58.00 mV/nm
Integrated slope at 400 K, ns=1e11: -61.52 mV/nm
Classical integrated slope, 5 nm film, ns=1e11: -43.54 mV/nm
  formula, 5 nm film: -42.14 mV/nm
Heavy-mass oscillator ground level: 17.93 meV
Quantum extra slope: -0.846 mV/nm
  shift on doubling mesh: 7.7e-05 mV/nm
Low-density slope with quantum term: -62.71 mV/nm
Silicon lattice constant (rough): 0.543 nm
Vth shift per added atomic layer: -8.40 mV
Vth shift per +1% doping, integrated: -4.38 mV
  formula: -4.38 mV
Gate length and width for estimates: 100 nm
Mean dopant number under gate: 1000
Rough random-dopant spread: 13.8 mV
Thickness error of equal effect: 0.22 nm
Decay length: 4.92 nm
End effect per volt of lowest mode: 0.077 mV/V
  its thickness slope per volt: 0.054 mV/nm/V
Oxide field, full depletion: 2.32 MV/cm
Silicon edge field, full depletion: 0.77 MV/cm
Band bending across half film: 0.193 V
Silicon gap (rough): 1.12 eV
Oxide barrier (rough): 3.1 eV
Oxide tunnelling mass (rough): 0.5 m_e
Oxide tunnelling factor: 2.9e-06
Peak electron density, ns=1e11: 3.05e+17 cm^-3
Conduction-band effective density: 2.74e+19 cm^-3
Edge hole density, ns=1e11: 5.2e+05 cm^-3
PASS
```
